**Optimal a-domain fraction of a c/a-twinned film**

For a thick, elastically isotropic film with one in-plane variant, the program tests $\phi^*=(1+\nu)e/t$, where $\phi^*$ is the a-domain fraction, $e$ the tensile misfit from the free c-domain, $t=c/a-1$ the twin strain and $\nu$ Poisson's ratio. It solves a finite-element model with explicit 45° twins and a substrate, and isolates the bulk energy by comparing two film thicknesses. The assertions cover the bulk energy, the position of its minimum for four Poisson ratios, unequal misfits, cubic elasticity, the interior stress and both end regimes. For $e/t=0.240$ and $\nu=0.30$ the explicit twins give 0.3120, in agreement with the formula and not with $e/t$. Minimizing bulk, wall and interface energy for a 500 nm film gives a fraction of 0.307 and a domain period of 123 nm. Further assertions treat a polarization that changes under stress and a second in-plane variant; the latter raises the total a-fraction to 0.480. The material inputs are rough values in the regime of lead titanate, so the output is a model estimate and not a measured domain fraction.

## Numerical verification

```python
"""
Result under test: a thick film made of c-domains and ONE in-plane a variant,
on a thick substrate, has its lowest elastic energy at the a-domain fraction
    phi = (1 + nu) e / t,       0 <= e <= t/(1 + nu).
e: tensile misfit from the free c-domain; t: c/a - 1; nu: Poisson ratio.
x: polar axis of a-domains; y: other in-plane axis; z: film normal.
The finite-element model contains explicit 45-degree twins and a substrate.
Its lengths are in domain periods, and t = 1 there because it is linear.
"""
import numpy as np
from scipy.interpolate import CubicSpline
from scipy.optimize import minimize, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu


def stiffness(c11, c12, c44):
    """Stress-strain matrix for components xx, yy, zz, engineering xz."""
    matrix = np.zeros((4, 4))
    matrix[:3, :3] = c12
    matrix[range(3), range(3)] = c11
    matrix[3, 3] = c44
    return matrix


def isotropic(nu):
    """Isotropic stiffness for Young modulus one."""
    scale = 1 / ((1 + nu) * (1 - 2 * nu))
    return stiffness((1 - nu) * scale, nu * scale, 1 / (2 * (1 + nu)))


class TwinnedFilm:
    """Periodic film and substrate; triangle edges follow the twin walls."""

    def __init__(self, elastic_matrix, periods_thick, n):
        self.C, self.n = elastic_matrix, n
        substrate_rows = 3 * n // 2
        rows = substrate_rows + periods_thick * n
        i, j = np.meshgrid(np.arange(n), np.arange(rows))
        i, j = i.ravel(), j.ravel()

        def node(column, row):
            return row * n + column % n

        lower = np.stack([node(i, j), node(i + 1, j),
                          node(i + 1, j + 1)], axis=1)
        upper = np.stack([node(i, j), node(i + 1, j + 1),
                          node(i, j + 1)], axis=1)
        nodes = np.vstack([lower, upper])
        self.dofs = np.stack([2 * nodes, 2 * nodes + 1], 2).reshape(-1, 6)
        self.area = 0.5 / n**2
        shapes = []
        for dx, dz in [((-1, 1, 0), (0, -1, 1)),
                       ((0, 1, -1), (-1, 0, 1))]:
            b = np.zeros((4, 6))
            b[0, 0::2] = dx
            b[2, 1::2] = dz
            b[3, 0::2] = dz
            b[3, 1::2] = dx
            shapes.append(b * n)
        self.B = np.repeat(np.array(shapes), len(i), axis=0)
        local = np.array([self.area * b.T @ self.C @ b for b in shapes])
        local = np.repeat(local, len(i), axis=0)
        row_index = np.repeat(self.dofs, 6, axis=1).ravel()
        column_index = np.tile(self.dofs, (1, 6)).ravel()
        self.size = 2 * n * (rows + 1)
        matrix = coo_matrix((local.ravel(), (row_index, column_index)),
                            shape=(self.size, self.size)).tocsc()
        self.solver = splu(matrix[2*n:, 2*n:],
                           permc_spec="MMD_AT_PLUS_A")
        film_row = j - substrate_rows
        self.height = np.tile(film_row / n, 2)
        self.film = self.height >= 0
        self.strip = np.concatenate([(i - film_row) % n,
                                     (i - film_row - 1) % n])

    def respond(self, a_strips, ex, ey, twin=1.0):
        """Return total elastic energy and every element's stress."""
        natural = np.zeros((len(self.film), 4))
        is_a = self.film & (self.strip < a_strips)
        is_c = self.film & ~is_a
        natural[self.film, 0] = -ex
        natural[self.film, 1] = -ey
        natural[is_a, 0] += twin
        natural[is_c, 2] += twin
        force = self.area * np.einsum("eki,ek->ei", self.B,
                                      natural @ self.C)
        load = np.bincount(self.dofs.ravel(), weights=force.ravel(),
                           minlength=self.size)
        displacement = np.zeros(self.size)
        displacement[2*self.n:] = self.solver.solve(load[2*self.n:])
        strain = np.einsum("eki,ei->ek", self.B,
                           displacement[self.dofs]) - natural
        stress = strain @ self.C
        return 0.5 * self.area * np.sum(strain * stress), stress


def energy_curve(film, ex, ey):
    return np.array([film.respond(m, ex, ey)[0]
                     for m in range(film.n + 1)])


def bulk_curve(thin, thick, ex, ey):
    """Thicknesses are two and four periods; the interface cancels."""
    return (energy_curve(thick, ex, ey) - energy_curve(thin, ex, ey)) / 2


def curve_minimum(energies):
    """Minimum from the lowest sample and its two neighbours."""
    k, n = int(np.argmin(energies)), len(energies) - 1
    if k in (0, n):
        return k / n
    left, centre, right = energies[k-1:k+2]
    return (k + 0.5*(left-right)/(left-2*centre+right)) / n


def averaged_energy(phi, ex, ey, twin, nu):
    """Derived film energy density divided by Young modulus."""
    ux = ex - phi * twin
    return (ux**2 + ey**2 + 2*nu*ux*ey) / (2*(1-nu**2))


# Rough inputs in the regime of a relaxed-growth PbTiO3 film.
a_nm, c_nm, template_nm = 0.390, 0.415, 0.396
young_GPa, nu, thickness_nm, wall_J_m2 = 125.0, 0.30, 500.0, 0.04
e, t = template_nm/a_nm - 1, c_nm/a_nm - 1
ratio = e / t
phi_formula = (1 + nu) * ratio

# Explicit twins against the averaged energy and its minimum.
n = 40
thin = TwinnedFilm(isotropic(nu), 2, n)
middle = TwinnedFilm(isotropic(nu), 3, n)
thick = TwinnedFilm(isotropic(nu), 4, n)
fractions = np.arange(n + 1) / n
thin_energy = energy_curve(thin, ratio, ratio)
thick_energy = energy_curve(thick, ratio, ratio)
bulk = (thick_energy - thin_energy) / 2
predicted = averaged_energy(fractions, ratio, ratio, 1, nu)
bulk_error = np.max(np.abs(bulk - predicted))
phi_fem = curve_minimum(bulk)
assert bulk_error < 1e-6
assert abs(phi_fem - phi_formula) < 1e-4
assert abs(phi_fem - ratio) > 0.05
middle_energy = middle.respond(12, ratio, ratio)[0]
assert abs(middle_energy - (thin_energy[12]+thick_energy[12])/2) < 1e-6

# At a fraction represented exactly by the mesh, only yy stress remains.
test_misfit = 0.3 / (1 + nu)
_, stress = thick.respond(12, test_misfit, test_misfit)
interior = (thick.height >= 2) & (thick.height < 3)
stress_error = np.max(np.abs(stress[interior]
                             - np.array([0, test_misfit, 0, 0])))
assert stress_error < 1e-3

# Other Poisson ratios, unequal misfits and both end regimes.
poisson_results = []
for trial_nu in (0.0, 0.2, 0.4):
    pair = [TwinnedFilm(isotropic(trial_nu), h, 20) for h in (2, 4)]
    optimum = curve_minimum(bulk_curve(*pair, ratio, ratio))
    assert abs(optimum - (1+trial_nu)*ratio) < 1e-4
    poisson_results.append((trial_nu, optimum))
pair = [TwinnedFilm(isotropic(nu), h, 20) for h in (2, 4)]
unequal = curve_minimum(bulk_curve(*pair, 0.24, 0.10))
assert abs(unequal - (0.24 + nu*0.10)) < 1e-4
assert curve_minimum(bulk_curve(*pair, 0.90, 0.90)) == 1
assert curve_minimum(bulk_curve(*pair, -0.10, -0.10)) == 0

# Cubic elasticity, with rough compliances in 1/TPa.
s11, s12, s44 = 8.0, -2.5, 9.0
normal_s = np.full((3, 3), s12)
np.fill_diagonal(normal_s, s11)
normal_c = np.linalg.inv(normal_s)
c11, c12, c44 = normal_c[0, 0], normal_c[0, 1], 1/s44
cubic_pair = [TwinnedFilm(stiffness(c11, c12, c44), h, 20)
              for h in (2, 4)]
phi_cubic = curve_minimum(bulk_curve(*cubic_pair, ratio, ratio))
assert abs(phi_cubic - (1-s12/s11)*ratio) < 1e-4
bulk_modulus, shear_voigt = (c11+2*c12)/3, (c11-c12+3*c44)/5
nu_voigt = ((3*bulk_modulus-2*shear_voigt)
            / (2*(3*bulk_modulus+shear_voigt)))

# Interface energy per area, in units E*t^2*period; mesh convergence.
interface = thick_energy - 4*bulk
g_no_misfit = (thick.respond(12, 0, 0)[0]
               - 4*averaged_energy(0.3, 0, 0, 1, nu))
assert abs(g_no_misfit - interface[12]) < 1e-5
fine = TwinnedFilm(isotropic(nu), 2, 80)
g_fine = (fine.respond(24, ratio, ratio)[0]
          - 2*averaged_energy(0.3, ratio, ratio, 1, nu))
g_shift = g_fine - interface[12]
assert abs(g_shift/g_fine) < 0.10
g_spline = CubicSpline(fractions, interface)
young_Pa = young_GPa * 1e9


def finite_film(h_nm):
    """Minimize bulk, wall and interface energy over period and phi."""
    h = h_nm * 1e-9

    def cost(phi):
        interface_density = float(g_spline(phi)) * young_Pa * t**2
        return (h*young_Pa*averaged_energy(phi, e, e, t, nu)
                + 2*np.sqrt(2*np.sqrt(2)*wall_J_m2*h*interface_density))

    found = minimize_scalar(cost, bounds=(0.08, 0.70), method="bounded",
                            options={"xatol": 1e-10})
    density = float(g_spline(found.x)) * young_Pa * t**2
    period = np.sqrt(2*np.sqrt(2)*wall_J_m2*h/density) * 1e9
    return found.x, period


phi_finite, period_nm = finite_film(thickness_nm)
phi_very_thick, period_very_thick = finite_film(100*thickness_nm)
assert abs(phi_very_thick-phi_formula) < abs(phi_finite-phi_formula)

# Polarization allowed to change; rough Landau coefficients in SI units.
alpha1, alpha11, alpha111, q12 = -1.7e8, -7.3e7, 2.6e8, -0.026
p0_squared = ((-alpha11+np.sqrt(alpha11**2-3*alpha1*alpha111))
              / (3*alpha111))
p0 = np.sqrt(p0_squared)


def relaxed_strains(p):
    return e + q12*(p0_squared-p**2), t*p**2/p0_squared


def landau_elastic_energy(variables):
    phi, p = variables
    misfit, twin = relaxed_strains(p)
    landau = alpha1*p**2 + alpha11*p**4 + alpha111*p**6
    return (landau + young_Pa*averaged_energy(
        phi, misfit, misfit, twin, nu)) / 1e6


soft = minimize(landau_elastic_energy, [0.25, p0], method="Nelder-Mead",
                options={"xatol": 1e-9, "fatol": 1e-11, "maxiter": 2000})
phi_soft, p_soft = soft.x
e_soft, t_soft = relaxed_strains(p_soft)
assert soft.success
assert abs(phi_soft - (1+nu)*e_soft/t_soft) < 1e-5

# Allow the second in-plane variant: fractions f1 along x, f2 along y.
def two_variant_energy(f):
    ux, uy = ratio-f[0], ratio-f[1]
    return (ux**2+uy**2+2*nu*ux*uy)/(2*(1-nu**2))


two_variants = minimize(two_variant_energy, [0.1, 0.3], method="BFGS",
                        options={"gtol": 1e-9})
assert abs(sum(two_variants.x)-2*ratio) < 1e-5
# Two c/a laminates, one along x and one along y, fit at a (110) wall.
f_total = sum(two_variants.x)
laminate_x = np.diag([f_total, 0, 1-f_total])
laminate_y = np.diag([0, f_total, 1-f_total])
normal = np.array([1, 1, 0]) / np.sqrt(2)
shear = f_total * np.array([1, -1, 0]) * np.sqrt(2)
rank_one = (np.outer(shear, normal)+np.outer(normal, shear))/2
assert np.allclose(laminate_x-laminate_y, rank_one)

# Sizes of remaining effects and competing states.
phi_log = (1+nu)*np.log(template_nm/a_nm)/np.log(c_nm/a_nm)
phi_template_shift = (1+nu)*(0.001/a_nm)/t
# Line-energy estimate for an edge-dislocation array relieving y only.
ey_dislocated = (a_nm*(np.log(thickness_nm/a_nm)+1)
                 / (8*np.pi*(1-nu**2)*thickness_nm))
phi_dislocated = (e+nu*ey_dislocated)/t
to_MJ = young_Pa/1e6
energy_best = to_MJ*averaged_energy(phi_formula, e, e, t, nu)
energy_naive = to_MJ*averaged_energy(ratio, e, e, t, nu)
energy_c = to_MJ*averaged_energy(0, e, e, t, nu)
energy_a1a2 = to_MJ*(e-t/2)**2/(1-nu)
assert abs(energy_best-to_MJ*e**2/2) < 1e-9
naive_stress = young_GPa*nu*e/(1-nu**2)
step = 1e-5
energy_slope = (averaged_energy(ratio+step, e, e, t, nu)
                - averaged_energy(ratio-step, e, e, t, nu))/(2*step)
assert abs(-young_GPa*energy_slope/t - naive_stress) < 1e-7
saturation = t/(1+nu)

print(f"Film a, c; template spacing: {a_nm:.3f}, {c_nm:.3f}; "
      f"{template_nm:.3f} nm")
print(f"Young modulus: {young_GPa:.1f} GPa; Poisson ratio: {nu:.2f}")
print(f"Film thickness: {thickness_nm:.0f} nm; "
      f"wall energy: {wall_J_m2:.3f} J/m^2")
print(f"Misfit e: {100*e:.4f} %; twin strain t: {100*t:.4f} %")
print(f"Length-matching fraction e/t: {ratio:.4f}")
print(f"Optimal fraction (1+nu)e/t: {phi_formula:.4f}")
print(f"Optimal fraction from explicit twins: {phi_fem:.6f}")
print(f"Largest bulk-energy error / (E t^2): {bulk_error:.2e}")
print(f"Largest interior stress error / (E t): {stress_error:.2e}")
for trial_nu, optimum in poisson_results:
    print(f"Explicit-twin fraction at nu={trial_nu:.1f}: {optimum:.6f}")
print(f"Explicit twins, ex/t=0.24, ey/t=0.10: {unequal:.6f}")
print(f"Saturation misfit: {100*saturation:.4f} %; "
      f"template: {a_nm*(1+saturation):.4f} nm")
print(f"Remaining yy stress at optimum: {young_GPa*e:.4f} GPa")
print(f"xx stress at fraction e/t: {naive_stress:.4f} GPa")
print(f"Energy at optimum: {energy_best:.4f} MJ/m^3")
print(f"Energy at fraction e/t: {energy_naive:.4f} MJ/m^3")
print(f"Energy of pure c film: {energy_c:.4f} MJ/m^3")
print(f"Energy of equal a1/a2 film: {energy_a1a2:.4f} MJ/m^3")
print(f"Interface coefficient g at phi=0.3, fine mesh: {g_fine:.5f}")
print(f"Shift of g from 40 to 80 cells/period: {g_shift:.5f}")
print(f"Finite-film fraction at {thickness_nm:.0f} nm: {phi_finite:.4f}")
print(f"Domain period at {thickness_nm:.0f} nm: {period_nm:.2f} nm")
print(f"Finite-film fraction at {100*thickness_nm:.0f} nm: "
      f"{phi_very_thick:.4f}")
print(f"Domain period at {100*thickness_nm:.0f} nm: "
      f"{period_very_thick:.1f} nm")
print(f"Rough compliances s11, s12, s44: {s11:.1f}, {s12:.1f}, "
      f"{s44:.1f} 1/TPa")
print(f"Cubic-axis Poisson ratio: {-s12/s11:.4f}; "
      f"fraction: {phi_cubic:.4f}")
print(f"Voigt-average Poisson ratio: {nu_voigt:.4f}; "
      f"fraction: {(1+nu_voigt)*ratio:.4f}")
print(f"Landau alpha1: {alpha1:.2e} J m/C^2")
print(f"Landau alpha11: {alpha11:.2e} J m^5/C^4")
print(f"Landau alpha111: {alpha111:.2e} J m^9/C^6")
print(f"Transverse electrostriction Q12: {q12:.3f} m^4/C^2")
print(f"Free polarization: {100*p0:.2f} uC/cm^2")
print(f"Polarization in twinned film: {100*p_soft:.2f} uC/cm^2")
print(f"Misfit, twin strain after polarization change: "
      f"{100*e_soft:.4f}, {100*t_soft:.4f} %")
print(f"Fraction with polarization free to change: {phi_soft:.4f}")
print(f"Fraction using logarithmic strains: {phi_log:.4f}")
print(f"Fraction change per 0.001 nm template change: "
      f"{phi_template_shift:.4f}")
print(f"y misfit after dislocation relief: {100*ey_dislocated:.4f} %")
print(f"Fraction after y dislocation relief: {phi_dislocated:.4f}")
print(f"Total a fraction with both in-plane variants: {f_total:.4f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Film a, c; template spacing: 0.390, 0.415; 0.396 nm
Young modulus: 125.0 GPa; Poisson ratio: 0.30
Film thickness: 500 nm; wall energy: 0.040 J/m^2
Misfit e: 1.5385 %; twin strain t: 6.4103 %
Length-matching fraction e/t: 0.2400
Optimal fraction (1+nu)e/t: 0.3120
Optimal fraction from explicit twins: 0.312000
Largest bulk-energy error / (E t^2): 1.84e-11
Largest interior stress error / (E t): 9.24e-06
Explicit-twin fraction at nu=0.0: 0.240000
Explicit-twin fraction at nu=0.2: 0.288000
Explicit-twin fraction at nu=0.4: 0.336000
Explicit twins, ex/t=0.24, ey/t=0.10: 0.270000
Saturation misfit: 4.9310 %; template: 0.4092 nm
Remaining yy stress at optimum: 1.9231 GPa
xx stress at fraction e/t: 0.6340 GPa
Energy at optimum: 14.7929 MJ/m^3
Energy at fraction e/t: 16.2559 MJ/m^3
Energy of pure c film: 42.2654 MJ/m^3
Energy of equal a1/a2 film: 49.6032 MJ/m^3
Interface coefficient g at phi=0.3, fine mesh: 0.00706
Shift of g from 40 to 80 cells/period: -0.00012
Finite-film fraction at 500 nm: 0.3072
Domain period at 500 nm: 122.53 nm
Finite-film fraction at 50000 nm: 0.3115
Domain period at 50000 nm: 1217.8 nm
Rough compliances s11, s12, s44: 8.0, -2.5, 9.0 1/TPa
Cubic-axis Poisson ratio: 0.3125; fraction: 0.3150
Voigt-average Poisson ratio: 0.1932; fraction: 0.2864
Landau alpha1: -1.70e+08 J m/C^2
Landau alpha11: -7.30e+07 J m^5/C^4
Landau alpha111: 2.60e+08 J m^9/C^6
Transverse electrostriction Q12: -0.026 m^4/C^2
Free polarization: 75.48 uC/cm^2
Polarization in twinned film: 71.09 uC/cm^2
Misfit, twin strain after polarization change: 1.3712, 5.6863 %
Fraction with polarization free to change: 0.3135
Fraction using logarithmic strains: 0.3194
Fraction change per 0.001 nm template change: 0.0520
y misfit after dislocation relief: 0.0278 %
Fraction after y dislocation relief: 0.2413
Total a fraction with both in-plane variants: 0.4800
ALL CHECKS PASSED
```
